# Two or three coexistence tetrahedra from five quaternary phases

## Problem

A quaternary composition is a point in a three-dimensional simplex, a tetrahedron whose corners are the pure elements. If every phase has a fixed composition, a general overall composition at fixed temperature and pressure separates into four phases, which span a smaller coexistence tetrahedron.

(a) For elements M, X, O and N, show that the phases MN, XO₂, MO₂, X and N₂ form a convex triangular bipyramid. Identify its two apexes.

(b) Find how the formation energies determine the number of coexistence tetrahedra and their volumes. Is each of the five phases stable in every case?

(c) Apply the result to the two sets of energies below. In each case start with one fifth of all atoms in each phase, and find the equilibrium amounts and the energy released.

| System | MN | XO₂ | MO₂ |
|---|---:|---:|---:|
| Ti–Si–O–N | −3.5 | −9.4 | −9.8 |
| Hf–Ge–O–N | −3.9 | −5.8 | −12 |

The entries are rough typical formation energies in eV per formula unit. The elements Si, Ge and N₂ have energy zero.

(d) What does the answer say about TiN on SiO₂ and HfN on GeO₂, and what could change it?

Take fixed phase compositions, no mutual solubility and bulk equilibrium. In (a)–(c), only the five listed phases compete, and temperature-dependent terms are omitted.

## Hints

1. Balance one reaction among all five phases. The signs of its coefficients describe the geometry.
2. Measure phase amounts by the atoms they contain. At fixed overall composition, how many independent ways are there to change these amounts?
3. A linear function on an interval has its minimum at an end. Ask which phase disappears there.
4. For the volumes, relate the reaction coefficients to determinants of four composition vectors.

## Solution

### (a) The bipyramid

Let \(\nu_1,\ldots,\nu_5\) be the reaction coefficients of MN, XO₂, MO₂, X and N₂, with products positive. Conservation of M, X, O and N requires

\[
\nu_1+\nu_3=0,\quad \nu_2+\nu_4=0,\quad
2\nu_2+2\nu_3=0,\quad \nu_1+2\nu_5=0 .
\]

The first equation gives \(\nu_3=-\nu_1\). The third gives \(\nu_2=-\nu_3=\nu_1\), the second \(\nu_4=-\nu_1\), and the last \(\nu_5=-\nu_1/2\). With \(\nu_1=-1\), the one independent reaction is

\[
\mathrm{MN+XO_2\longrightarrow MO_2+X+\tfrac12N_2}.
\]

It involves five atoms. Let \(n_i\) be the number of atoms per formula unit, here \(2,3,3,1,2\). The coefficients counted in atoms, per reacting atom, are

\[
R_i=\frac{\nu_i n_i}{5},\qquad
R=\frac15(-2,-3,3,1,1).
\]

Let \(x_i\) be the vector of atomic fractions of phase \(i\), in the order M, X, O, N. Atom conservation becomes

\[
\sum_i R_i x_i=0,\qquad \sum_i R_i=0.
\]

Moving the negative terms to the other side gives

\[
\frac25x_{\rm MN}+\frac35x_{\rm XO_2}
=\frac35x_{\rm MO_2}+\frac15x_{\rm X}+\frac15x_{\rm N_2}
=\left(\frac15,\frac15,\frac25,\frac15\right).
\]

All weights are positive. The segment from MN to XO₂ therefore crosses the interior of the triangle MO₂–X–N₂. MN and XO₂ are the apexes, and the other three phases form the equator.

The figure is not flat. Four coplanar phases would satisfy a relation like the one above with the fifth coefficient equal to zero. Every such relation is a multiple of \(R\), which has no zero entry.

It is also convex. Suppose phase \(i\) were a mixture of the other four. Subtracting the mixture from the pure phase would give a relation with one positive and four nonpositive coefficients. No multiple of \(R\) has this pattern, because \(R\) has two entries of one sign and three of the other. Hence each phase is a vertex.

### (b) Energies and the number of tetrahedra

Let \(w_i\geq0\) be the fraction of all atoms held in phase \(i\). Two sets of amounts with the same overall composition differ by a multiple of \(R\), so all possibilities are

\[
w_i(t)=w_i(0)+tR_i,\qquad w_i(t)\geq0.
\]

Positive \(t\) consumes the apex phases. Negative \(t\) consumes the equatorial phases.

Let \(E_i\) be the formation energy per formula unit and \(e_i=E_i/n_i\) the energy per atom. Define

\[
\Delta=E_{\rm MO_2}+E_{\rm X}+\frac12E_{\rm N_2}
-E_{\rm MN}-E_{\rm XO_2}.
\]

The energy per atom of the mixture is then

\[
e(t)=\sum_i w_i(t)e_i
=e(0)+t\sum_i\frac{\nu_i n_i}{5}\frac{E_i}{n_i}
=e(0)+\frac{t\Delta}{5}.
\]

This is linear in \(t\), so for \(\Delta\ne0\) the minimum is at an end of the allowed interval.

**If \(\Delta<0\), there are two tetrahedra.** The reaction runs forward until MN or XO₂ is exhausted. The remaining phases are

- XO₂, MO₂, X, N₂, or
- MN, MO₂, X, N₂.

The two cells share the equatorial triangle.

**If \(\Delta>0\), there are three tetrahedra.** The reaction runs backward until MO₂, X or N₂ is exhausted. The remaining phases are

- MN, XO₂, X, N₂, or
- MN, XO₂, MO₂, N₂, or
- MN, XO₂, MO₂, X.

The three cells share the edge MN–XO₂. Compositions on shared faces or edges contain fewer than four phases.

**If \(\Delta=0\),** every allowed \(t\) gives the same energy. All five phases can coexist, and the division into tetrahedra is not unique.

A pure phase cannot lower its energy within this set. Its composition is a vertex, so no mixture of the other four has the same composition. All five phases are therefore stable for either sign of \(\Delta\). The phase list and the count of five are the same in both cases, while the number of cells is not. The missing information is the sign of one reaction energy.

**Volumes.** Let \(D_i\) be the determinant of the four composition vectors left after omitting phase \(i\). Form a \(5\times5\) determinant whose columns are the five phases. Its lower four rows contain the composition vectors, and its first row repeats any one of these four rows. It vanishes because two rows are equal. Expansion along the first row gives

\[
\sum_i(-1)^{i+1}D_i x_i=0 .
\]

There is one independent relation, so \(|D_i|\propto |R_i|\). The volume of a tetrahedron, as a fraction of the full composition simplex, is \(|D_i|\). The magnitudes of the negative entries of \(R\) sum to one, as do the positive entries. Thus \(|R_i|\) is the share of the bipyramid occupied by the cell that omits phase \(i\):

- two cells: \(2/5\) without MN and \(3/5\) without XO₂;
- three cells: \(3/5\) without MO₂, and \(1/5\) each without X and without N₂.

For the absolute volume, omit XO₂. The X and N₂ vectors each have a single unit entry, which leaves

\[
|D_{\rm XO_2}|=
\left|\det\begin{pmatrix}1/2&0\\1/3&2/3\end{pmatrix}\right|=\frac13
\]

in the M and O columns. This is \(3/5\) of the bipyramid, whose volume is therefore \((1/3)/(3/5)=5/9\) of the full simplex. The remaining \(4/9\) involves phases outside the list, such as elemental M and O₂.

### (c) The two sets of energies

For titanium and silicon,

\[
\Delta=-9.8-(-3.5)-(-9.4)=+3.1\ \mathrm{eV},
\]

so there are three tetrahedra. For hafnium and germanium,

\[
\Delta=-12-(-3.9)-(-5.8)=-2.3\ \mathrm{eV},
\]

so there are two. Rounding the inputs can change these values by at most 0.15 eV and 0.6 eV respectively, which does not change either sign. These limits cover rounding alone, not errors in the underlying data.

All amounts start at \(w_i=0.2\). In the Ti–Si case the reaction runs backward. With \(s=-t>0\),

\[
w_{\rm MO_2}=0.2-0.6s,\qquad
w_{\rm X}=w_{\rm N_2}=0.2-0.2s.
\]

TiO₂ vanishes first, at \(s=1/3\). The other amounts are

\[
w_{\rm TiN}=0.2+\frac{0.4}{3}=0.333,\quad
w_{\rm SiO_2}=0.2+\frac{0.6}{3}=0.400,
\]
\[
w_{\rm Si}=w_{\rm N_2}=0.2-\frac{0.2}{3}=0.133.
\]

The energy released is \(s\Delta/5=3.1/15=0.21\) eV per atom of the whole mixture.

In the Hf–Ge case the reaction runs forward:

\[
w_{\rm HfN}=0.2-0.4t,\qquad w_{\rm GeO_2}=0.2-0.6t.
\]

GeO₂ vanishes first, at \(t=1/3\), before HfN would vanish at \(t=1/2\). The result is

\[
w_{\rm HfN}=0.067,\quad w_{\rm HfO_2}=0.400,\quad
w_{\rm Ge}=w_{\rm N_2}=0.267,
\]

with a release of \(2.3/15=0.15\) eV per atom. The starting atom shares and the bipyramid are identical in the two systems, yet a different phase disappears.

One energy is enough to switch the count. Hold the Ti values of \(E_{\rm MN}\) and \(E_{\rm MO_2}\) fixed and vary \(E_{\rm XO_2}\). The condition \(\Delta=0\) gives

\[
E_{\rm XO_2}^{*}=E_{\rm MO_2}-E_{\rm MN}
=-9.8+3.5=-6.3\ \mathrm{eV}.
\]

A more negative value gives three cells, and a less negative value gives two.

### (d) Interfaces and competing phases

A mixture of MN and XO₂ alone lies on the apex segment. It contains no equatorial phase, so the reaction can only run forward. This raises the energy if \(\Delta>0\) and lowers it if \(\Delta<0\). Within the five-phase model, TiN and SiO₂ can coexist, whereas HfN and GeO₂ tend to react to HfO₂, Ge and N₂.

Additional phases affect these conclusions differently. They can lower the minimum energy at a given composition, but they leave the energy of the original pair unchanged. They may therefore destroy a stable contact, but they cannot make an unstable one stable. The instability of HfN on GeO₂ survives any enlargement of the phase list, provided the sign of \(\Delta\) is right, although the reaction products may change. The TiN–SiO₂ result needs a further search.

For that search, take rough energies of −8 eV for Si₃N₄, −1.4 eV for TiSi₂ and −16 eV for Ti₂O₃, all per formula unit. Add elemental Ti and O₂ at zero. Linear programming then finds the lowest-energy mixture with the overall composition TiN + SiO₂. It is the pair itself, with energy −3.5 − 9.4 = −12.9 eV; no mixture of the listed phases is lower. The cheapest one without TiN lies 0.55 eV higher and corresponds to

\[
\mathrm{TiN+\tfrac34SiO_2\longrightarrow
\tfrac12Ti_2O_3+\tfrac14Si_3N_4}.
\]

The cheapest mixture without SiO₂ lies 1.10 eV higher. The relevant margin is thus 0.55 eV, much less than the 3.1 eV of the original reaction. An error of 0.5 eV in the Ti₂O₃ energy alone would move it by 0.25 eV. Rounding of all the inputs together, with Si₃N₄ and Ti₂O₃ given only to whole eV, could reduce it to about 0.09 eV.

Silicon oxynitride, Si₂N₂O, is a further competitor through

\[
\mathrm{TiN+SiO_2\longrightarrow
\tfrac12Ti_2O_3+\tfrac12Si_2N_2O}.
\]

This reaction becomes favourable if the oxynitride energy is below \(2(-12.9)+16=-9.8\) eV. Rounding of the inputs places this threshold anywhere between −10.5 and −9.1 eV. The mean of the SiO₂ and Si₃N₄ energies is −8.7 eV, so the compound would have to be bound by a further 1.1 eV per formula unit. Its energy is not determined here, so the margin against this reaction is unknown and may be much smaller than 0.55 eV, or negative.

The three-cell division itself is not the complete Ti–Si–O–N diagram. Si₃N₄ lies on the Si–N₂ edge with negative energy, so it cuts that edge. Ti₂O₃ ends the coexistence of TiO₂ and Si, because 2TiO₂ + ½Si → Ti₂O₃ + ½SiO₂ releases 1.1 eV. Of the three cells, the one with TiN, SiO₂, TiO₂ and N₂ remains, and six cells now surround the TiN–SiO₂ edge. The Ti–Si mixture of part (c) ends as TiN, SiO₂, Si₃N₄ and Si, with atom shares 0.333, 0.400, 0.233 and 0.033 and a release of 0.47 eV per atom. Further compounds such as TiO, Ti₃O₅ and Ti₅Si₃ are not in the list. What survives the limited search is the TiN–SiO₂ tie-line, not every cell around it.

TiN on SiO₂ is a real barrier contact; HfN on GeO₂ serves here as a contrasting material pair. Real films break the assumption of fixed compositions, since nitrides can take up oxygen. Ideal mixing of two species lowers the free energy by at most \(k_{\rm B}T\ln2=0.06\) eV per mixing site at 1000 K; mixing energies are not included in this figure. The mixing term is steepest in the dilute limit, so some oxygen dissolves even when the energy cost per site exceeds this bound. Interfaces also cost energy. For one face of a 5 nm TiN film, an assumed 1 J/m² and a rough cubic lattice parameter of 0.42 nm with four formula units per cell give 0.023 eV per TiN. This figure averages over the whole film. Per TiN in a single (100) layer, with two formula units per cell face, the same 1 J/m² is 0.55 eV, as large as the margin, so a reacted layer about one atomic plane thick is not excluded. The mixing bound and the film average are below the nominal 0.55 eV margin, but they do not prove the contact stable: input errors or the oxynitride may leave a much smaller margin, and the energy of dissolving oxygen in TiN is not included. Nor do these energies describe reaction rates or diffusion along grain boundaries: a stable contact may still be a leaky barrier, and an unstable one may react slowly.

## Variation 1: one phase inside a tetrahedron

**Question.** Replace the five phases by M, X, O₂, N₂ and a hypothetical compound MXON. How many cells are possible?

**Solution.** The compound lies at \((1/4,1/4,1/4,1/4)\), inside the tetrahedron of the elements. Its decomposition is

\[
\mathrm{MXON\longrightarrow M+X+\tfrac12O_2+\tfrac12N_2},
\qquad R=\left(-1,\frac14,\frac14,\frac14,\frac14\right).
\]

With elemental energies zero, the reaction energy is \(-E_{\rm MXON}\). If \(E_{\rm MXON}<0\), the compound forms until one element is exhausted. There are four cells, each with one quarter of the volume. If \(E_{\rm MXON}>0\), the compound decomposes completely and one cell remains.

Here the number of stable phases also changes, from five to four. In the bipyramid it stays at five, which is why convex position matters in the original problem.

## Variation 2: hot nitrogen at low pressure

**Question.** Does nitrogen gas change either count at 1000 K, at 760 Torr or at \(10^{-6}\) Torr?

**Solution.** At fixed temperature and pressure, replace energies by Gibbs energies. The argument in (b) is unchanged, with \(\Delta\) replaced by \(\Delta G\). For ideal N₂ gas, half a molecule contributes

\[
\frac{\mu_{\rm N_2}}2=-\frac{k_{\rm B}T}{2}
\ln\left[
\frac{k_{\rm B}T}{p\lambda^3}\,
\frac{T}{2\theta_r}\,
\frac1{1-e^{-\theta_v/T}}
\right],
\qquad
\lambda=\frac{h}{\sqrt{2\pi mk_{\rm B}T}} .
\]

The three factors describe translation, rotation and vibration. Rough inputs are \(m=28\) atomic mass units, \(\theta_r=2.9\) K and \(\theta_v=3400\) K. The result is −1.02 eV at 760 Torr and −1.91 eV at \(10^{-6}\) Torr.

The reaction also moves one atom from the solids to the gas, because the reactants contain five solid atoms and the solid products four. Treat the lost atom as three oscillators with a rough characteristic temperature \(\theta_s=500\) K. Removing their thermal free energy adds

\[
-3k_{\rm B}T\ln\left(1-e^{-\theta_s/T}\right)=+0.24\ \mathrm{eV}.
\]

At 760 Torr,

\[
\Delta G_{\rm Ti-Si}=3.10-1.02+0.24=2.32\ \mathrm{eV},
\]
\[
\Delta G_{\rm Hf-Ge}=-2.30-1.02+0.24=-3.08\ \mathrm{eV}.
\]

At \(10^{-6}\) Torr, the values are 1.44 eV and −3.96 eV, calculated before rounding the separate terms. Neither sign changes, so the five-phase model still gives three and two cells. Low pressure favours the side with nitrogen gas and weakens the TiN–SiO₂ tie-line against this reaction.

This estimate omits zero-point changes, differences between the solids' vibrations, and other vapours such as GeO. The solid term alone falls from 0.35 to 0.15 eV as \(\theta_s\) rises from 300 to 800 K, which moves \(\Delta G\) by about 0.1 eV either way; the omitted terms and the rough input energies add to this. The estimate also leaves the 0.55 eV competitor of part (d) untouched, since that reaction releases no nitrogen gas. The enlarged list of part (d) does contain a cheaper way to lose nitrogen, \(\mathrm{TiN+\tfrac6{11}SiO_2\to\tfrac4{11}Ti_2O_3+\tfrac3{11}TiSi_2+\tfrac12N_2}\), which costs 2.43 eV without thermal terms. The same corrections lower this to 1.64 eV at 760 Torr, 0.76 eV at \(10^{-6}\) Torr and 0.46 eV at \(10^{-9}\) Torr, where it has become the closest competitor.
